**Threshold criteria from g_m/I_D and from the change of transconductance**

LECTURER: Our device is a germanium pMOS transistor. I count potentials from the body, positive towards inversion. V_G is the body potential minus the gate potential, and V_S and V_D are defined likewise for source and drain. The band bending ψ is the body potential minus the surface potential. V is the hole quasi-Fermi potential in the channel, counted the same way, and runs from V_S to V_D. Q_I > 0 is the hole charge per area, C_ox the oxide capacitance per area, and φ_t = kT/e, with e the elementary charge.

STUDENT: And the premises?

LECTURER: A long, uniform channel with constant mobility μ, Boltzmann statistics, and depletion and interface-trap charges that depend linearly on ψ alone. The gate is swept slowly enough for the traps to stay in equilibrium.

STUDENT: Why should the traps follow ψ alone? They could exchange holes with the channel and follow ψ − V.

LECTURER: At V_S = 0 and V_DS → 0 we have V = 0 everywhere, so both choices give the same charge. With V > 0 along the channel they differ, and there I use the premise as stated.

**Problem 1. Find the relation between hole charge and voltage.**

LECTURER: Start from charge balance.

C_ox(V_G − V_0 − ψ) = Q_I + Q_dep + Q_it

V_0 collects the work-function difference and the fixed oxide charge. By the linear premise, Q_dep + Q_it = Q_c + (C_dep + C_it)ψ, with constant Q_c. Solve for the hole charge.

STUDENT: I get

Q_I = n C_ox(ψ_P − ψ), n = 1 + (C_dep + C_it)/C_ox,

where ψ_P = (V_G − V_0 − Q_c/C_ox)/n. So ψ_P rises by 1/n per volt of gate voltage. But ψ is still unknown.

LECTURER: Boltzmann statistics supply the second equation, Q_I = Q_0 exp[(ψ − V)/φ_t], with Q_0 taken as constant. Define the normalised charge

q = Q_I/(2n C_ox φ_t).

The first equation gives ψ = ψ_P − 2φ_t q. The logarithm of the second gives ψ − V = φ_t ln q + φ_t ln(2n C_ox φ_t/Q_0). Eliminate ψ and absorb the constant into the pinch-off voltage, V_P = ψ_P − φ_t ln(2n C_ox φ_t/Q_0).

Result: **(V_P − V)/φ_t = 2q + ln q, with dV_P/dV_G = 1/n.**

STUDENT: You absorbed a constant. Another normalisation of q would have given another V_P.

LECTURER: Yes. A statement such as "V_P = V_S" therefore belongs to this definition of V_P. Keep that in mind for Problem 5.

**Problem 2. Find I_D and g_m/I_D at any drain voltage.**

LECTURER: With a the ratio of channel width to length, drift and diffusion together give I_D = μa ∫ Q_I dV from V_S to V_D. At fixed gate voltage, Problem 1 gives dV = −φ_t(2 + 1/q)dq.

STUDENT: Then Q_I dV = −2n C_ox φ_t²(2q + 1)dq. Integrating from the source charge q_s to the drain charge q_d,

I_D = I_spec[(q_s² + q_s) − (q_d² + q_d)], I_spec = 2nμC_ox a φ_t².

For g_m I must differentiate both ends, because the gate moves q_d too.

LECTURER: Do so. At fixed V, dq/dV_P = (1/φ_t) q/(1 + 2q).

STUDENT: The derivative of q² + q is 2q + 1, which cancels the denominator. Each end contributes its own q:

g_m = (1/n) dI_D/dV_P = [I_spec/(nφ_t)](q_s − q_d).

The current factorises as I_spec(q_s − q_d)(1 + q_s + q_d), so the difference cancels in the quotient.

Result: **g_m/I_D = [1/(nφ_t)] · 1/(1 + q_s + q_d).**

LECTURER: Both charges are positive, so the second factor stays below 1 and tends to 1 as they vanish. The "maximum" of g_m/I_D is this weak-inversion limit, 1/(nφ_t). Call the second factor r, the relative g_m/I_D.

**Problem 3. At small V_DS, which charge belongs to r = 1/2?**

STUDENT: For V_DS → 0 the two ends share one charge q, so

**r = 1/(1 + 2q).**

Setting r = 1/2 gives q = 1/2, which means Q_I = n C_ox φ_t. But why call that a threshold? Half looks like an arbitrary level.

LECTURER: Split the current at this charge. Along the channel, Problem 1 gives dψ = −2φ_t dq and dV = −φ_t(2 + 1/q)dq. The drift share of the current is dψ/dV.

STUDENT: That is 2q/(1 + 2q), which equals 1 − r. So at r = 1/2 drift and diffusion carry equal parts.

LECTURER: Right. Half is the crossing point of the two mechanisms, and Q_I = n C_ox φ_t is the thermal charge at which they cross. Now place it on the gate-voltage axis. Let V_T be the gate voltage at which V_P = V_S.

STUDENT: Since V_P moves by 1/n per volt, V_G − V_T = nφ_t(2q_s + ln q_s). At q_s = 1/2 this is

V_G − V_T = nφ_t(1 − ln 2).

It is positive, so this criterion lies above V_T.

**Problem 4. At small V_DS, where is dg_m/dV_G largest?**

STUDENT: I would guess the same point. Both criteria mark the turn from weak to strong inversion.

LECTURER: Calculate it. For small V_DS, the charge difference is q_s − q_d = (V_DS/φ_t) q/(1 + 2q) to first order. Insert it in g_m.

STUDENT: That gives

g_m = [I_spec V_DS/(nφ_t²)] · q/(1 + 2q).

The derivative of q/(1 + 2q) with respect to q is 1/(1 + 2q)². The chain rule adds dq/dV_G = [1/(nφ_t)] q/(1 + 2q). Hence

dg_m/dV_G = [I_spec V_DS/(n²φ_t³)] · q/(1 + 2q)³.

LECTURER: Now find the peak.

STUDENT: The derivative of q/(1 + 2q)³ with respect to q is (1 − 4q)/(1 + 2q)⁴. It is positive below q = 1/4 and negative above. Because q rises monotonically with V_G, there is one maximum.

Result: **dg_m/dV_G peaks at q = 1/4, where r = 2/3.**

So my guess was wrong. The charge is half the thermal charge n C_ox φ_t.

LECTURER: The gate voltage there is V_G − V_T = nφ_t(1/2 − ln 4), which is negative. Subtract the two positions.

STUDENT: The r = 1/2 point lies higher by nφ_t(1/2 + ln 2). Does the peak leave a mark on the g_m/I_D curve, or do I need the second derivative of the current?

LECTURER: Compare r with g_m. As q grows, q/(1 + 2q) tends to 1/2, so g_m divided by its strong-inversion limit is 2q/(1 + 2q) = 1 − r.

STUDENT: Then r falls fastest exactly where g_m rises fastest. The peak of dg_m/dV_G is the steepest descent of g_m/I_D, and g_m has reached one third of its limit there.

**Problem 5. In saturation, what are the current and r at V_P = V_S?**

LECTURER: Saturation here means q_d → 0.

STUDENT: Then Problem 2 reduces to

I_D = I_spec(q_s² + q_s), **r = 1/(1 + q_s).**

The factor 2 in front of the charge has gone. Should it not survive, if the source is the same source?

LECTURER: The factor 2 came from two equal end charges. In saturation one of them has vanished. Now set V_P = V_S.

STUDENT: The charge law becomes 2q_s + ln q_s = 0, or 2q_s exp(2q_s) = 2. The solution is q_s = W(2)/2, with W the principal branch of the Lambert function. Numerically, q_s = 0.4263.

Result: **I_D = 0.608 I_spec and r = 0.701.**

At the same gate voltage but small V_DS, I would read r = 1/(1 + 2q_s) = 0.540. Two values of r for one threshold?

LECTURER: Yes, because r depends on both end charges. A level of r identifies a charge once the drain condition is stated. If you used r = 1/2 on the saturated curve, what would you find?

STUDENT: 1/(1 + q_s) = 1/2 gives q_s = 1, twice the thermal charge. And your warning from Problem 1 applies here: the values for V_P = V_S depend on how V_P was defined. The points r = 1/2 and the peak of dg_m/dV_G do not refer to V_P at all.

**Problem 6. The germanium pMOS has n = 1.5 at 300 K. What density of interface states accounts for it?**

LECTURER: Take an assumed C_ox of 0.02 F/m², an assumed donor density of 10¹⁷ cm⁻³ in the body, and an assumed band bending ψ_0 = 0.4 V at which the depletion charge is linearised. The static dielectric constant of Ge is 16.2 at 300 K (compiled value, Ioffe Institute).

STUDENT: In the depletion approximation Q_dep = √(2εeN_Dψ), where ε is the permittivity of Ge and N_D the donor density. Its slope at ψ_0 is

C_dep = ε/w, w = √(2εψ_0/(eN_D)).

I find w = 84.6 nm and C_dep = 0.00169 F/m². Alone it would give n = 1.08.

LECTURER: The traps must supply the rest.

STUDENT: C_it = (n − 1)C_ox − C_dep = 0.00831 F/m², which exceeds C_dep. With C_it = e²D_it,

**D_it = 5.18 × 10¹² cm⁻² eV⁻¹.**

This density belongs to the model with its assumed parameters.

**Problem 7. Apply all the criteria to this transistor, with V_S = 0.**

STUDENT: First the scale. φ_t = 25.9 mV, so the weak-inversion limit is 1/(nφ_t) = 25.8 V⁻¹. The thermal charge n C_ox φ_t corresponds to 4.84 × 10¹¹ holes per cm².

LECTURER: Now list the readings.

STUDENT: Here they are.

• Small V_DS, r = 1/2: g_m/I_D = 12.9 V⁻¹, at V_G − V_T = 11.9 mV.

• Small V_DS, peak of dg_m/dV_G, r = 2/3: g_m/I_D = 17.2 V⁻¹, at V_G − V_T = −34.4 mV.

• Saturation, V_P = V_S, r = 0.701: g_m/I_D = 18.1 V⁻¹, at V_G = V_T.

The first two differ by 46.3 mV of gate voltage.

LECTURER: For the third we also want the current. Take an assumed hole mobility of 200 cm²/(V s) and an assumed width-to-length ratio of 10.

STUDENT: I_spec = 2nμC_ox a φ_t² = 8.02 × 10⁻⁶ A, so I_D = 4.88 × 10⁻⁶ A at V_P = V_S in saturation.

Now an objection to the first reading. Why not halve the ideal value 1/φ_t, which needs no knowledge of n?

LECTURER: Work out the charge you would select.

STUDENT: 1/[nφ_t(1 + 2q)] = 1/(2φ_t) gives q = 1/n − 1/2 = 0.167. That is below 1/2, and the gate voltage comes out 68.5 mV too low. So the interface states must enter the reference value too.

LECTURER: Yes. The factor n cancels from r when the curve is divided by its own weak-inversion limit.

STUDENT: One more objection. My drain voltage is not zero. I measured at V_DS = 10 mV.

LECTURER: Then use the full result of Problem 2. What does r = 1/2 mean there?

STUDENT: q_s + q_d = 1, so the mean of the end charges equals 1/2. Write q_s = 1/2 + δ and q_d = 1/2 − δ. Subtracting the charge law at the two ends gives

4δ + ln[(1/2 + δ)/(1/2 − δ)] = V_DS/φ_t.

The solution is δ = 0.0483. From q_s I get V_G − V_T = 19.2 mV, which is 7.32 mV above the value for V_DS → 0.

LECTURER: So for this model transistor the three criteria are fixed as follows. At small V_DS, r = 1/2 marks the thermal charge n C_ox φ_t, and r = 2/3 marks the peak of dg_m/dV_G at half that charge. In saturation, V_P = V_S is marked by r = 0.701 and I_D = 0.608 I_spec. The value n = 1.5 sets the height of the g_m/I_D curve and stretches its gate-voltage axis, while the values of r stay the same.